\section{Short-range order in alloy scattering}
\label{app:sro}

\subsection{Premises and conventions}

The alloy is zinc-blende $\mathrm{In}_x\mathrm{Ga}_{1-x}\mathrm{N}$, treated as a model crystal. Its $N$ cations occupy the sites $\mathbf R_i$ of an fcc lattice with cubic constant $a$, volume per cation $\Omega_0=a^3/4$ and crystal volume $V=N\Omega_0$. The occupation $c_i$ is 1 for In and 0 for Ga, and $\langle c_i\rangle=x$. The elementary charge $e$ is positive. The derivation rests on five premises.
\begin{enumerate}
\item Electrons fill one parabolic, isotropic band of mass $m$ up to a sharp Fermi sphere of radius $k_F$.
\item Replacing Ga by In at site $i$ adds the potential $\Delta U(\mathbf r-\mathbf R_i)$, whatever the neighbours are.
\item Scattering is elastic, conserves spin and is treated in the Born approximation, averaged over configurations.
\item The occupations are those of equilibrium at the growth temperature $T_g$, and they stay frozen on cooling. The alloy has remained a single phase.
\item For wave vectors up to $2k_F$, the composition fluctuations follow a regular solution expanded to second order, and the scattering strength depends only on $q=|\mathbf q|$.
\end{enumerate}

\subsection{Matrix element and structure factor}

The configuration average of the potential is periodic and belongs to the band structure. What remains is
\begin{equation}
\delta U(\mathbf r)=\sum_i \eta_i\,\Delta U(\mathbf r-\mathbf R_i),\qquad \eta_i=c_i-x .
\end{equation}
Between plane waves normalised in $V$, with $\mathbf q=\mathbf k'-\mathbf k$, its matrix element is
\begin{equation}
M_{\mathbf k'\mathbf k}=\frac{\Delta U(\mathbf q)}{V}\,\eta_{\mathbf q},\qquad
\eta_{\mathbf q}=\sum_i\eta_i e^{-i\mathbf q\cdot\mathbf R_i},\qquad
\Delta U(\mathbf q)=\int \Delta U(\mathbf r)e^{-i\mathbf q\cdot\mathbf r}\,d^3r .
\end{equation}

The Warren--Cowley parameter $\alpha_l$ is defined for $l\neq0$ by the probability $x(1-\alpha_l)$ of finding In at distance $\mathbf R_l$ from a given Ga atom. Hence $\langle(1-c_0)c_l\rangle=(1-x)x(1-\alpha_l)$. The left side equals $x-\langle c_0c_l\rangle$, so that
\begin{equation}
\langle\eta_0\eta_l\rangle=\langle c_0c_l\rangle-x^2=x(1-x)\,\alpha_l .
\label{eq:wc}
\end{equation}
For $l=0$, $c_0^2=c_0$ gives $\langle\eta_0^2\rangle=x(1-x)$, which fixes $\alpha_0=1$. Summing Eq.~(\ref{eq:wc}) over all pairs and using $\alpha_l=\alpha_{-l}$ gives
\begin{equation}
\langle|\eta_{\mathbf q}|^2\rangle=N x(1-x)S(\mathbf q),\qquad
S(\mathbf q)=\sum_l\alpha_l e^{i\mathbf q\cdot\mathbf R_l},
\label{eq:S}
\end{equation}
and therefore
\begin{equation}
\langle|M_{\mathbf k'\mathbf k}|^2\rangle=\frac{x(1-x)}{\Omega_0V}\,S(\mathbf q)\,|\Delta U(\mathbf q)|^2 .
\label{eq:M2}
\end{equation}
Independent occupation means $\alpha_l=0$ for $l\ne0$, hence $S=1$. Correlation multiplies the random-alloy result by $S(\mathbf q)$.

\subsection{Relaxation time and resistivity}

In a weak field $\mathbf E$ the steady Boltzmann equation to first order reads
\begin{equation}
-e\,\mathbf E\cdot\mathbf v\,\frac{\partial f_0}{\partial\varepsilon}
=\sum_{\mathbf k'}P_{\mathbf k'\mathbf k}\,(\delta f_{\mathbf k'}-\delta f_{\mathbf k}),\qquad
P_{\mathbf k'\mathbf k}=\frac{2\pi}{\hbar}\langle|M_{\mathbf k'\mathbf k}|^2\rangle\,\delta(\varepsilon_{\mathbf k'}-\varepsilon_{\mathbf k}).
\end{equation}
Insert $\delta f=e\tau\,\mathbf E\cdot\mathbf v\,\partial f_0/\partial\varepsilon$. Since $P$ depends only on the energy and the scattering angle $\theta$, the part of $\mathbf v'$ normal to $\mathbf v$ averages to zero and the parallel part is $\mathbf v\cos\theta$. The equation is then satisfied by
\begin{equation}
\frac1\tau=\sum_{\mathbf k'}P_{\mathbf k'\mathbf k}(1-\cos\theta).
\end{equation}
The sum becomes $V(2\pi)^{-3}\int d^3k'$, and the delta function leaves $mk/\hbar^2$ times an integral over directions:
\begin{equation}
\frac1\tau=\frac{x(1-x)\,mk}{2\pi\hbar^3\Omega_0}\int_0^\pi S\,|\Delta U|^2(1-\cos\theta)\sin\theta\,d\theta .
\label{eq:angle}
\end{equation}
On the energy shell $q^2=2k^2(1-\cos\theta)$, so $\sin\theta\,d\theta=q\,dq/k^2$ and $1-\cos\theta=q^2/(2k^2)$. At $k=k_F$ this gives
\begin{equation}
\frac1\tau=\frac{x(1-x)\,m}{4\pi\hbar^3\Omega_0k_F^3}\int_0^{2k_F}S(q)\,|\Delta U(q)|^2q^3\,dq .
\label{eq:tau}
\end{equation}

The current density is $\mathbf j=-(2e/V)\sum_{\mathbf k}\mathbf v\,\delta f$. With the density of states $3n/(2\varepsilon_F)$ at the Fermi energy, both spins included, and $\langle v_x^2\rangle=2\varepsilon_F/(3m)$, it equals $(ne^2\tau/m)\mathbf E$. Substituting $n=k_F^3/(3\pi^2)$ in $\rho=m/(ne^2\tau)$ yields
\begin{equation}
\rho=\frac{3\pi m^2\,x(1-x)}{4e^2\hbar^3\Omega_0k_F^6}\int_0^{2k_F}S(q)\,|\Delta U(q)|^2q^3\,dq .
\label{eq:rho}
\end{equation}
The ratio to the random alloy of the same $x$, $n$, $m$ and $\Delta U$ is the weighted mean
\begin{equation}
\Phi=\frac{\int_0^{2k_F}S|\Delta U|^2q^3dq}{\int_0^{2k_F}|\Delta U|^2q^3dq}.
\label{eq:phi}
\end{equation}
If $S$ and $\Delta U$ are continuous at $q=0$ and $\Delta U(0)\neq0$, then $\Phi\to S(0)$ as $k_F\to0$. Here $S(0)$ denotes the limit $q\to0$, because a crystal of fixed composition has $\eta_{\mathbf q}=0$ at $\mathbf q=0$ itself.

\subsection{Structure factor of the frozen regular solution}

Let $c_i$ now stand for the composition smoothed over wavelengths shorter than those that scatter. With $Z=12$ neighbours at $\boldsymbol\delta$, $|\boldsymbol\delta|=d=a/\sqrt2$, and an interaction energy $W$ per cation, the free energy of mixing is
\begin{equation}
F=\sum_i\Big\{W c_i\Big(1-\frac1Z\sum_{\boldsymbol\delta}c_{i+\boldsymbol\delta}\Big)
+k_BT_g\big[c_i\ln c_i+(1-c_i)\ln(1-c_i)\big]\Big\}.
\end{equation}
A uniform composition gives the regular-solution energy $Wx(1-x)$ per cation. Positive $W$ favours like neighbours. Set $c_i=x+\eta_i$. Linear terms vanish because $\sum_i\eta_i=0$. The second derivative of the entropy term is $k_BT_g/[x(1-x)]$, and Fourier transformation gives
\begin{equation}
F_2=\frac1{2N}\sum_{\mathbf q}A(\mathbf q)|\eta_{\mathbf q}|^2,\quad
A(\mathbf q)=\frac{k_BT_g}{x(1-x)}-2Wg(\mathbf q),\quad
g(\mathbf q)=\frac1Z\sum_{\boldsymbol\delta}\cos\mathbf q\cdot\boldsymbol\delta .
\end{equation}
Since $\eta_{-\mathbf q}=\eta_{\mathbf q}^*$, the pair $\pm\mathbf q$ contributes $A|\eta_{\mathbf q}|^2/N$. The Boltzmann weight is thus a Gaussian in the real and imaginary parts of $\eta_{\mathbf q}$, with $\langle|\eta_{\mathbf q}|^2\rangle=Nk_BT_g/A(\mathbf q)$. Comparison with Eq.~(\ref{eq:S}) gives
\begin{equation}
S(\mathbf q)=\frac1{1-\lambda g(\mathbf q)},\qquad
\lambda=\frac{2Wx(1-x)}{k_BT_g},
\label{eq:Sg}
\end{equation}
provided $\lambda<1$. Because $g(0)=1$,
\begin{equation}
S(0)=\frac1{1-2Wx(1-x)/(k_BT_g)} .
\label{eq:S0}
\end{equation}
The spinodal is $\lambda=1$, where $A(0)$, the second derivative of the uniform free energy per cation, vanishes.

Cubic symmetry gives $g=1-q^2d^2/6$ to second order in $q$, so
\begin{equation}
S(q)=\frac{S(0)}{1+\xi^2q^2},\qquad \xi^2=\frac{\lambda d^2}{6}S(0).
\label{eq:oz}
\end{equation}
For a short-range potential with $\Delta U(q)=U_0\Omega_0$ constant up to $2k_F$, Eq.~(\ref{eq:phi}) integrates to
\begin{equation}
\Phi=2S(0)\,\frac{y-\ln(1+y)}{y^2},\qquad y=4k_F^2\xi^2 .
\label{eq:phiy}
\end{equation}
For $z\ge0$, $1-z\le1/(1+z)\le1$. With $z=\xi^2q^2$, whose weighted mean is $2y/3$, this gives
\begin{equation}
S(0)\,(1-2y/3)\le\Phi\le S(0).
\label{eq:bound}
\end{equation}
The factor $S(0)$ therefore applies when $4k_F^2\xi^2\ll1$. Near the spinodal $\xi$ grows with $S(0)$, which tightens this condition. At $\lambda=1$ Eq.~(\ref{eq:oz}) becomes $S=6/(q^2d^2)$, and $\Phi=3/(k_F^2d^2)$ stays finite at fixed $k_F$ although $S(0)$ diverges.

\subsection{Illustration: InGaN grown near its spinodal}

Take an In fraction $x=$ 0.18, a growth temperature of 1000 K and an electron density of 0.001 nm$^{-3}$. The model parameters are assumed: $W=$ 0.25 eV, $a=$ 0.46 nm, $m=$ 0.2 free-electron masses and $U_0=$ 0.5 eV.

The spinodal temperature at this composition, $2Wx(1-x)/k_B$, is 856 K, below the growth temperature. Equations~(\ref{eq:Sg}) and~(\ref{eq:S0}) give $\lambda=$ 0.856 and $S(0)=$ 6.96, and Eq.~(\ref{eq:oz}) gives $\xi=$ 0.324 nm. The Fermi wave vector is $k_F=$ 0.309 nm$^{-1}$, so $y=$ 0.0403. Equation~(\ref{eq:phiy}) then yields
\begin{equation}
\Phi=\text{6.78},\qquad \Phi/S(0)=\text{0.974} .
\end{equation}
As $\theta^2/2-\theta^4/24\le1-\cos\theta\le\theta^2/2$, the quadratic form of $1-g$ exceeds the full sum by at most a fraction $q^2d^2/12$ of itself, which is 0.338 per cent at $q=2k_F$.

With constant $\Delta U(q)$, Eq.~(\ref{eq:rho}) reduces to
\begin{equation}
\rho=\frac{3\pi m^2x(1-x)\Omega_0U_0^2}{e^2\hbar^3k_F^2}\,\Phi .
\label{eq:final}
\end{equation}
The alloy resistivity is 0.250 m$\Omega\,$cm for random occupation ($\Phi=1$) and 1.70 m$\Omega\,$cm for the frozen correlations. The corresponding alloy-limited mobility $e\tau/m$ falls from 2.49 × 10⁴ to 3680 cm$^2$\,V$^{-1}$\,s$^{-1}$. With correlations included, $k_F$ times the mean free path $\hbar k_F\tau/m$ is 23.2, which exceeds 10. In this model, clustering of like cations inherited from growth raises the alloy resistivity by the factor $\Phi$, a ratio independent of $m$ and $U_0$.